**Directional Young's modulus of a cubic crystal**

The program tests \(1/E=s_{11}-2Jq\), where \(E\) is Young's modulus along the unit vector \(\mathbf n\), \(J=s_{11}-s_{12}-s_{44}/2\) and \(q=n_1^2n_2^2+n_2^2n_3^2+n_3^2n_1^2\). The \(s_{ij}\) are compliances, with \(s_{44}\) defined for engineering shear strain. It inverts the full stiffness tensor numerically, rotates the result and asserts agreement with the formula for random orientations. Scans over the sphere assert that the extremes lie on cube axes and body diagonals for both signs of \(J\), and that the modulus is constant for \(J=0\). A root search finds 6 axis, 12 face-diagonal and 8 body-diagonal stationary directions, and finite differences confirm the curvatures and the link between shear and the slope of \(1/E\). For rough silicon-like stiffnesses the output gives 128.3, 168.9 and 188.8 GPa along [001], [110] and [111]. A mismatch strain of \(2.5\times10^{-4}\) then produces stresses of 32.1, 42.2 and 47.2 MPa. The estimates of neglected effects use rough coefficients and are printed, not asserted.

## Numerical verification

```python
"""Young modulus E(n) of a cubic crystal along a unit vector n.
Result under test: 1/E = s11 - 2 J q,  J = s11 - s12 - s44/2,
q = n1^2 n2^2 + n2^2 n3^2 + n3^2 n1^2, with n given along the cube axes.
For J != 0 the extremes of E lie on cube axes and body diagonals only.
C11, C12, C44: stiffnesses (GPa); s11, s12, s44: compliances (1/TPa),
s44 belonging to engineering shear strain. S: full compliance tensor.
Material inputs are rough typical values in the regime of silicon.
"""
import itertools
import numpy as np
from scipy.optimize import root
from scipy.spatial.transform import Rotation

rng = np.random.default_rng(7)


def unit(v):
    v = np.array(v, dtype=float)
    return v / np.linalg.norm(v)


def cubic_tensor(t1111, t1122, t1212):
    d = np.eye(3)
    T = t1122 * np.einsum('ij,kl->ijkl', d, d)
    T = T + t1212 * (np.einsum('ik,jl->ijkl', d, d)
                     + np.einsum('il,jk->ijkl', d, d))
    for i in range(3):
        T[i, i, i, i] = t1111
    return T


def numerical_compliance(c11, c12, c44):
    """Invert the full stiffness tensor on symmetric strains, in 1/TPa."""
    C = cubic_tensor(c11, c12, c44).reshape(9, 9)
    return 1000 * np.linalg.pinv(C, rcond=1e-10).reshape(3, 3, 3, 3)


def closed_compliances(c11, c12, c44):
    den = (c11 - c12) * (c11 + 2 * c12)
    return 1000 * (c11 + c12) / den, -1000 * c12 / den, 1000 / c44


def q_of(n):
    x = np.asarray(n)**2
    return (x[..., 0] * x[..., 1] + x[..., 1] * x[..., 2]
            + x[..., 2] * x[..., 0])


def formula_inverse_E(n, s11, s12, s44):
    return s11 - 2 * (s11 - s12 - s44 / 2) * q_of(n)


def strain(S, n):
    """Strain tensor per unit uniaxial stress along n."""
    return np.einsum('ijkl,k,l->ij', S, n, n)


def inverse_E(S, n):
    return n @ strain(S, n) @ n


def rotate4(R, T):
    return np.einsum('ai,bj,ck,dl,ijkl->abcd', R, R, R, R, T,
                     optimize=True)


# Cubic symmetry: average arbitrary tensors over the 24 cube rotations.
cube_rotations = []
for perm in itertools.permutations(range(3)):
    for signs in itertools.product((-1, 1), repeat=3):
        R = np.diag(signs) @ np.eye(3)[list(perm)]
        if np.linalg.det(R) > 0:
            cube_rotations.append(R)
assert len(cube_rotations) == 24
T = rng.normal(size=(3, 3, 3, 3))
T = T + T.transpose(1, 0, 2, 3)
T = T + T.transpose(0, 1, 3, 2)
T = T + T.transpose(2, 3, 0, 1)
T = sum(rotate4(R, T) for R in cube_rotations) / 24
assert np.allclose(T, cubic_tensor(T[0, 0, 0, 0], T[0, 0, 1, 1],
                                   T[0, 1, 0, 1]), atol=1e-12)
expansion = rng.normal(size=(3, 3))
expansion = expansion + expansion.T
mean_exp = sum(R @ expansion @ R.T for R in cube_rotations) / 24
assert np.allclose(mean_exp, np.trace(expansion) / 3 * np.eye(3))

# Three crystals: J > 0, J < 0 and J = 0.
C11, C12, C44 = 165.0, 65.0, 80.0
C44_low, C44_iso = 30.0, 50.0
theta = np.radians(np.arange(0, 180.1, 0.5))
phi = np.radians(np.arange(0, 360, 0.5))
TH, PH = np.meshgrid(theta, phi, indexing='ij')
sphere = np.stack([np.sin(TH) * np.cos(PH), np.sin(TH) * np.sin(PH),
                   np.cos(TH)], axis=-1).reshape(-1, 3)
pairs = np.einsum('pi,pj->pij', sphere, sphere).reshape(-1, 9)
axis, face, body = unit([0, 0, 1]), unit([1, 1, 0]), unit([1, 1, 1])


def angle_to_family(n, representative):
    c = np.sort(np.abs(n)) @ np.sort(np.abs(representative))
    return np.degrees(np.arccos(min(1.0, c)))


scan_result = {}
for c44 in (C44, C44_low, C44_iso):
    S_test = numerical_compliance(C11, C12, c44)
    s = closed_compliances(C11, C12, c44)
    assert np.isclose(S_test[0, 0, 0, 0], s[0])
    assert np.isclose(S_test[0, 0, 1, 1], s[1])
    assert np.isclose(S_test[0, 1, 0, 1], s[2] / 4)
    for R in Rotation.random(30, random_state=3).as_matrix():
        rotated = rotate4(R, S_test)[0, 0, 0, 0]
        assert np.isclose(rotated, formula_inverse_E(R[0], *s),
                          rtol=1e-11)
    J_test = s[0] - s[1] - s[2] / 2
    zener = 2 * c44 / (C11 - C12)
    E_scan = 1000 / np.sum((pairs @ S_test.reshape(9, 9)) * pairs, axis=1)
    if c44 == C44_iso:
        assert abs(J_test) < 1e-10 and np.ptp(E_scan) < 1e-8
        continue
    assert np.sign(J_test) == np.sign(zener - 1)
    stiff, soft = (body, axis) if J_test > 0 else (axis, body)
    assert angle_to_family(sphere[E_scan.argmax()], stiff) < 0.5
    assert angle_to_family(sphere[E_scan.argmin()], soft) < 0.5
    E_top = 1000 / formula_inverse_E(stiff, *s)
    E_bottom = 1000 / formula_inverse_E(soft, *s)
    assert E_scan.max() <= E_top * (1 + 1e-10)
    assert E_scan.min() >= E_bottom * (1 - 1e-10)
    assert np.isclose(E_scan.max(), E_top, rtol=1e-3)
    assert np.isclose(E_scan.min(), E_bottom, rtol=1e-3)
    scan_result[c44] = (E_scan.min(), E_scan.max())

S = numerical_compliance(C11, C12, C44)
s11, s12, s44 = closed_compliances(C11, C12, C44)
J = s11 - s12 - s44 / 2
assert np.isclose(J, 1000 / (C11 - C12) - 1000 / (2 * C44))


# All stationary directions: strain(n) n must be parallel to n.
def stationary_equations(v):
    n, lam = v[:3], v[3]
    return np.append(strain(S, n) @ n - lam * n, n @ n - 1)


found = set()
for _ in range(800):
    n0 = unit(rng.normal(size=3))
    sol = root(stationary_equations, np.append(n0, inverse_E(S, n0)))
    if np.max(np.abs(stationary_equations(sol.x))) > 1e-9:
        continue
    scaled = sol.x[:3] / np.max(np.abs(sol.x[:3]))
    assert np.allclose(scaled, np.round(scaled), atol=1e-5)
    found.add(tuple(int(k) for k in np.round(scaled)))
family_count = [sum(sum(map(abs, v)) == k for v in found)
                for k in (1, 2, 3)]
assert family_count == [6, 12, 8]


# Curvature of q, recovered from the tensor by finite differences.
def curvature(n, t, h=1e-3):
    f = [inverse_E(S, np.cos(a) * n + np.sin(a) * t) for a in (-h, 0, h)]
    return -(f[0] - 2 * f[1] + f[2]) / (2 * h * h) / (2 * J)


curve_axis = curvature(axis, unit([1, 2, 0]))
curve_body = curvature(body, unit([1, -1, 0]))
curve_face_axis = curvature(face, unit([1, -1, 0]))
curve_face_body = curvature(face, axis)
assert np.allclose([curve_axis, curve_body, curve_face_axis,
                    curve_face_body], [1, -2 / 3, -1, 0.5], atol=1e-4)

# Turning rate of 1/E equals four times the shear strain per stress.
for _ in range(20):
    n = unit(rng.normal(size=3))
    t = unit(np.cross(n, rng.normal(size=3)))
    h = 1e-5
    slope = (inverse_E(S, np.cos(h) * n + np.sin(h) * t)
             - inverse_E(S, np.cos(h) * n - np.sin(h) * t)) / (2 * h)
    assert np.isclose(slope, 4 * t @ strain(S, n) @ n, atol=1e-7)

# Directions within (001) and (111) wafer planes.
angles = np.radians(np.arange(0, 180, 1.0))
E001 = np.array([1000 / inverse_E(S, np.array([np.cos(a), np.sin(a), 0]))
                 for a in angles])
u, v = unit([1, -1, 0]), unit([1, 1, -2])
E111plane = np.array([1000 / inverse_E(S, np.cos(a) * u + np.sin(a) * v)
                      for a in angles])
assert np.argmax(E001) in (45, 135) and np.argmin(E001) in (0, 90)
assert np.ptp(E111plane) < 1e-9
assert np.isclose(E111plane[0], E001.max())

# Worked example: end-fixed strips, cooled, all in one (1-10) wafer.
mismatch_ppm, cooling = 2.5, 100.0
thermal_strain = mismatch_ppm * 1e-6 * cooling
length_um, width_um, frame_E = 400.0, 2.0, 70.0
softening_per_K, nonlinear_factor, strength = 1e-4, 5.0, 1000.0
normal = unit([1, -1, 0])
strips = {'[001]': axis, '[110]': face, '[111]': body}

print(f"C11, C12, C44 (rough): {C11:.0f}, {C12:.0f}, {C44:.0f} GPa")
print(f"s11 = {s11:.3f} 1/TPa")
print(f"s12 = {s12:.3f} 1/TPa")
print(f"s44 = {s44:.3f} 1/TPa")
print(f"J = {J:.3f} 1/TPa")
print(f"Zener ratio A = {2 * C44 / (C11 - C12):.2f}")
print(f"Rough expansion mismatch = {mismatch_ppm:.1f} ppm/K")
print(f"Cooling = {cooling:.0f} K")
print(f"Mismatch strain = {thermal_strain:.2e}")
E, stress, width_gain, cut_error = {}, {}, {}, {}
for name, n in strips.items():
    assert abs(n @ normal) < 1e-12
    w = np.cross(normal, n)
    E[name] = 1000 / inverse_E(S, n)
    stress[name] = 1000 * E[name] * thermal_strain
    cross = w @ strain(S, n) @ w
    ratio = cross**2 / (inverse_E(S, n) * inverse_E(S, w))
    width_gain[name] = 100 * (1 / (1 - ratio) - 1)
    a = np.radians(2)
    tilted = np.cos(a) * n + np.sin(a) * w
    cut_error[name] = 100 * (1000 / inverse_E(S, tilted) / E[name] - 1)
    print(f"{name}: q = {q_of(n):.4f}, 1/E = {1000 / E[name]:.3f} 1/TPa")
    print(f"{name}: E = {E[name]:.1f} GPa, stress = {stress[name]:.1f} MPa")
print(f"E[111]/E[001] = {E['[111]'] / E['[001]']:.3f}")
print(f"E[110]/E[001] = {E['[110]'] / E['[001]']:.3f}")
lo, hi = scan_result[C44]
print(f"Sphere scan, C44 = {C44:.0f} GPa: E {lo:.1f} to {hi:.1f} GPa")
lo, hi = scan_result[C44_low]
print(f"Sphere scan, C44 = {C44_low:.0f} GPa: E {lo:.1f} to {hi:.1f} GPa")
print(f"Stationary axis, face, body directions: {family_count}")
print(f"q curvature coefficient at axis: {curve_axis:.4f}")
print(f"q curvature coefficient at body diagonal: {curve_body:.4f}")
print(f"q coefficient, face diagonal to axis: {curve_face_axis:.4f}")
print(f"q coefficient, face to body diagonal: {curve_face_body:.4f}")
print(f"(001) plane: E {E001.min():.1f} to {E001.max():.1f} GPa")
print(f"(111) plane: E = {E111plane.mean():.1f} GPa at all angles")
a = np.pi / 8
n = np.array([np.cos(a), np.sin(a), 0])
t = np.array([-np.sin(a), np.cos(a), 0])
shear_ratio = t @ strain(S, n) @ n / inverse_E(S, n)
print(f"Tensor shear/axial strain, 22.5 deg off [100]: {shear_ratio:.3f}")

print("Neglected effects (rough estimates):")
for name in strips:
    print(f"{name}: blocking only Poisson strain across width raises stress {width_gain[name]:.1f} %")
    print(f"{name}: 2 deg cutting error changes E {cut_error[name]:.2f} %")
print(f"Strip length, square side: {length_um:.0f}, {width_um:.0f} um")
print(f"Rough frame modulus = {frame_E:.0f} GPa")
give = 2 * E['[111]'] / frame_E * width_um / length_um
print(f"Yielding supports lower [111] stress {100 * give / (1 + give):.1f} %")
print(f"Rough stiffness change rate = {1e6 * softening_per_K:.0f} ppm/K")
print(f"Stiffness change over cooling = {100 * softening_per_K * cooling:.1f} %")
print(f"Rough nonlinear factor = {nonlinear_factor:.0f} per unit strain")
print(f"Nonlinear change of E = {100 * nonlinear_factor * thermal_strain:.2f} %")
print(f"Rough fracture strength = {strength:.0f} MPa")
print(f"[111] stress / strength = {100 * stress['[111]'] / strength:.1f} %")
print("verified")
```

Printed output:

```
C11, C12, C44 (rough): 165, 65, 80 GPa
s11 = 7.797 1/TPa
s12 = -2.203 1/TPa
s44 = 12.500 1/TPa
J = 3.750 1/TPa
Zener ratio A = 1.60
Rough expansion mismatch = 2.5 ppm/K
Cooling = 100 K
Mismatch strain = 2.50e-04
[001]: q = 0.0000, 1/E = 7.797 1/TPa
[001]: E = 128.3 GPa, stress = 32.1 MPa
[110]: q = 0.2500, 1/E = 5.922 1/TPa
[110]: E = 168.9 GPa, stress = 42.2 MPa
[111]: q = 0.3333, 1/E = 5.297 1/TPa
[111]: E = 188.8 GPa, stress = 47.2 MPa
E[111]/E[001] = 1.472
E[110]/E[001] = 1.317
Sphere scan, C44 = 80 GPa: E 128.3 to 188.8 GPa
Sphere scan, C44 = 30 GPa: E 81.7 to 128.3 GPa
Stationary axis, face, body directions: [6, 12, 8]
q curvature coefficient at axis: 1.0000
q curvature coefficient at body diagonal: -0.6667
q coefficient, face diagonal to axis: -1.0000
q coefficient, face to body diagonal: 0.5000
(001) plane: E 128.3 to 168.9 GPa
(111) plane: E = 168.9 GPa at all angles
Tensor shear/axial strain, 22.5 deg off [100]: -0.137
Neglected effects (rough estimates):
[001]: blocking only Poisson strain across width raises stress 11.8 %
[001]: 2 deg cutting error changes E 0.12 %
[110]: blocking only Poisson strain across width raises stress 11.8 %
[110]: 2 deg cutting error changes E 0.08 %
[111]: blocking only Poisson strain across width raises stress 3.0 %
[111]: 2 deg cutting error changes E -0.12 %
Strip length, square side: 400, 2 um
Rough frame modulus = 70 GPa
Yielding supports lower [111] stress 2.6 %
Rough stiffness change rate = 100 ppm/K
Stiffness change over cooling = 1.0 %
Rough nonlinear factor = 5 per unit strain
Nonlinear change of E = 0.12 %
Rough fracture strength = 1000 MPa
[111] stress / strength = 4.7 %
verified
```
